\section{Low-temperature power laws in clean and disordered metals}

Electrons at temperature $T_e$ exchange heat with phonons at temperature $T_p$. The net power $P$ per volume of metal is counted positive when it flows from electrons to phonons. It is derived here for bulk phonons and for the two-dimensional phonons of a thin membrane that carries a metal wire.

\subsection*{Premises}

\begin{enumerate}
\item The electrons form a degenerate free-electron gas with density $n$, mass $m$, Fermi speed $v_F$ and density of states $N(E_F)=3n/(m v_F^2)$ per volume and energy, both spins included. They couple to the ions through a screened field that keeps the metal locally neutral.
\item Elastic scatterers give a relaxation time $\tau$ and a mean free path $l=v_F\tau$. They either move with the lattice or stay at rest.
\item One longitudinal branch $\omega=cq$ is counted, with $c\ll v_F$. Thermal phonons have $q\ll k_F$ and $\hbar\omega\ll E_F$, and $k_BT_e$ and $k_BT_p$ lie far below the upper end of the branch.
\item The coupling is weak enough for the golden rule. Its strength is constant for electron energies within several $k_BT_e$ of $E_F$, and the phonon damping that it implies is the one given by the kinetic equation.
\end{enumerate}

\subsection*{Power from the Eliashberg function}

Let $\alpha$ and $\beta$ label the orbital electron states in the presence of the scatterers, and let $M^{q}_{\alpha\beta}$ be the matrix element for emission of phonon $q$ in the step $\alpha\to\beta$. Define
\begin{equation}
S_q=\sum_{\alpha\beta}|M^{q}_{\alpha\beta}|^2\,\delta(\varepsilon_\alpha-E_F)\,\delta(\varepsilon_\beta-E_F+\hbar\omega_q).
\end{equation}
With $f$ the Fermi function at $T_e$, $f'=f(\varepsilon-\hbar\omega_q)$, and a factor 2 for spin, emission minus absorption gives
\begin{equation}
\dot n_q=\frac{4\pi}{\hbar}S_q\int d\varepsilon\,\bigl[f(1-f')(n_q+1)-f'(1-f)n_q\bigr].
\end{equation}
Let $n_e(\omega)$ and $n_p(\omega)$ be the Bose functions at $T_e$ and $T_p$. The Fermi functions obey $f(1-f')=(f'-f)n_e$ and $f'(1-f)=(f'-f)(n_e+1)$, so the bracket equals $(f'-f)(n_e-n_q)$. Since $\int(f'-f)\,d\varepsilon=\hbar\omega_q$,
\begin{equation}
\dot n_q=\gamma_q\,(n_e-n_q),\qquad \gamma_q=4\pi\omega_q S_q .
\label{eq:rate}
\end{equation}
For $n_q\gg n_e$ this is the decay of a classical wave, so $\gamma_q$ is the rate at which the electrons damp the energy of a sound wave.

For a metal volume $\mathcal V$ the dimensionless Eliashberg function is
\begin{equation}
\alpha^2F(\omega)=\frac{2}{N(E_F)\mathcal V}\sum_q S_q\,\delta(\hbar\omega-\hbar\omega_q)=\frac{D(\omega)\gamma(\omega)}{2\pi\hbar N(E_F)\,\omega},
\label{eq:a2F}
\end{equation}
where $D(\omega)$ is the number of modes per frequency and metal volume. Setting $n_q=n_p$ in \eqref{eq:rate}, multiplying by $\hbar\omega_q$ and summing over the modes gives
\begin{equation}
P=\int_0^\infty D\,\hbar\omega\,\gamma\,(n_e-n_p)\,d\omega=2\pi N(E_F)\hbar^2\int_0^\infty\omega^2\alpha^2F(\omega)\,(n_e-n_p)\,d\omega .
\label{eq:P}
\end{equation}
For $\alpha^2F=b\,\omega^s$ with $s>-2$, the substitution $x=\hbar\omega/k_BT$ and $\int_0^\infty x^{s+2}/(e^x-1)\,dx=\Gamma(s+3)\zeta(s+3)$ lead to
\begin{equation}
P=2\pi N(E_F)\hbar^2 b\,\Gamma(s+3)\,\zeta(s+3)\left(\frac{k_B}{\hbar}\right)^{s+3}\left(T_e^{s+3}-T_p^{s+3}\right).
\label{eq:law}
\end{equation}
The exponent now follows from $D$ and $\gamma$.

\subsection*{Damping of a sound wave by the electrons}

Let the ions move along $x$ with displacement $u\,e^{i(qx-\omega t)}$ and velocity amplitude $V=-i\omega u$. The scatterers have velocity amplitude $w=\kappa V$, with $\kappa=1$ if they move with the lattice and $\kappa=0$ if they are static. Write the distribution as $f_0+\delta(\varepsilon-E_F)\,\psi(\mu)\,e^{i(qx-\omega t)}$, where $\mu=v_x/v_F$, and let $\langle\cdot\rangle$ be the average over $-1<\mu<1$. Collisions relax the electrons towards a distribution that has the same local density and is isotropic in the frame of the scatterers. To first order this target is $\langle\psi\rangle+m v_F\mu w$. With $\mathcal F$ the amplitude of the force of the field on an electron, the linear Boltzmann equation reads
\begin{equation}
\left(\frac1\tau-i\omega+iqv_F\mu\right)\psi=v_F\mu\,G+\frac{\langle\psi\rangle}{\tau},\qquad G=\mathcal F+\frac{mw}{\tau}.
\label{eq:BE}
\end{equation}
Define $\tau'=\tau/(1-i\omega\tau)$, $a'=qv_F\tau'$ and $A=\arctan(a')/a'$. Then
\begin{equation}
\left\langle\frac{1}{1+ia'\mu}\right\rangle=A,\qquad \left\langle\frac{\mu}{1+ia'\mu}\right\rangle=\frac{1-A}{ia'} .
\end{equation}
Solving \eqref{eq:BE} for $\psi$ and averaging gives $\langle\psi\rangle(1-A\tau'/\tau)=G(1-A)/(iq)$. Because $\tau'/\tau=1+i\omega\tau'$,
\begin{equation}
G=iq\langle\psi\rangle+q\omega\tau'\langle\psi\rangle\frac{A}{1-A}.
\end{equation}
Neutrality requires $N(E_F)\langle\psi\rangle=-iqnu=nqV/\omega$, hence $\langle\psi\rangle=m v_F^2qV/(3\omega)$ and
\begin{equation}
G=\frac{i m v_F^2q^2}{3\omega}V+\frac{mV}{\tau'}\Phi(a'),\qquad \Phi(a)=\frac{a^2\arctan a}{3(a-\arctan a)} .
\label{eq:G}
\end{equation}
The first term is out of phase with $V$ and does no mean work.

In the second term $\tau'$ may be replaced by $\tau$ to leading order in $c/v_F$. With $a=ql$ one has $\omega\tau=ac/v_F$. If $a$ is not large, then $\omega\tau\ll1$. The leading value $\Phi=1$ at small $a$ contributes $\mathrm{Re}(1/\tau')=1/\tau$, so a later subtraction of $1/\tau$ stays correct. If $\omega\tau$ is not small, then $a\gg1$, and $\Phi(a')/\tau'\to\pi qv_F/6$ does not contain $\tau'$.

The moving scatterers push on the electrons with force density $nm(w-V)/\tau$. Its work, the product with $w$, vanishes for $\kappa=1$ and for $\kappa=0$. The mean power taken from the wave is therefore the work of the field,
\begin{equation}
Q=\tfrac12 n\,\mathrm{Re}(\mathcal F V^*)=\frac{nm|V|^2}{2\tau}\,[\Phi(ql)-\kappa].
\label{eq:Q}
\end{equation}
In a bulk metal of mass density $\rho$ the wave has energy density $\rho|V|^2/2$, so
\begin{equation}
\gamma=\frac{nm}{\rho\tau}\,[\Phi(ql)-\kappa].
\label{eq:gamma}
\end{equation}
The limits are $\Phi\to\pi a/6$ for $a\to\infty$ and $\Phi=1+4a^2/15+\dots$ for $a\to0$. They give
\begin{equation}
\gamma=\begin{cases}
\pi n m v_F\,\omega/(6\rho c), & ql\gg1,\\
4nmv_F\,l\,\omega^2/(15\rho c^2), & ql\ll1,\ \kappa=1,\\
nmv_F/(\rho\, l), & ql\ll1,\ \kappa=0.
\end{cases}
\label{eq:cases}
\end{equation}
In the second case the electrons, the ions and the scatterers move together, and the term of order $1/l$ cancels. In the third case neutrality drags the electrons past scatterers at rest, and that term survives as friction.

\subsection*{Bulk and membrane phonons}

In the bulk, $D=\omega^2/(2\pi^2c^3)$. Each line of \eqref{eq:cases} is taken to hold for the frequencies that carry the integral in \eqref{eq:P}. Equation \eqref{eq:a2F} then yields the bulk entries of the table below.

For the membrane, take a uniform plate of areal mass $\sigma$, zero Poisson ratio, and a thickness so small that the counted in-plane compressional mode is uniform across it. The wire is a strip of thickness $t$, wide compared with $l$ and with the phonon wavelength, and its faces reflect electrons specularly. Such a reflection leaves $\mu$ unchanged, so the solution for $\psi$ and \eqref{eq:Q} still hold. Let the strip cover an area $A_w$ of a membrane of area $A_m$. The mode energy is $\sigma|V|^2A_m/2$ and the absorbed power is $QtA_w$. There are $A_m\omega/(2\pi c^2)$ modes per frequency, shared by the metal volume $A_wt$. The areas and $t$ cancel in the product:
\begin{equation}
D\gamma=\frac{\omega}{2\pi c^2\sigma}\,\frac{nm}{\tau}\,[\Phi(ql)-\kappa].
\label{eq:2D}
\end{equation}
With $B=nmv_F/[\hbar N(E_F)]$ the coefficients and powers are
\begin{equation}
\begin{array}{l|ll|ll}
 & b\ \text{(bulk)} & P\propto & b\ \text{(membrane)} & P\propto\\ \hline
ql\gg1 & B/(24\pi^2\rho c^4) & T^5 & B/(24\pi\sigma c^3) & T^4\\
ql\ll1,\ \kappa=1 & Bl/(15\pi^3\rho c^5) & T^6\,l & Bl/(15\pi^2\sigma c^4) & T^5\,l\\
ql\ll1,\ \kappa=0 & B/(4\pi^3\rho c^3l) & T^4/l & B/(4\pi^2\sigma c^2l) & T^3/l
\end{array}
\label{eq:table}
\end{equation}
where $T^k$ stands for $T_e^k-T_p^k$. The two-dimensional density of modes lowers each exponent by one. A fifth power can thus come from a clean bulk metal or from a disordered wire on a membrane, and the dependence on $l$ tells the two apart.

\subsection*{Illustration: a disordered wire on a membrane}

A metal wire on a thin SiN membrane is represented by a model system whose material and geometric parameters are all assumed. The free-electron metal has $n=$ 8 × 10²⁸ m$^{-3}$, the free electron mass and $l=$ 20 nm, with scatterers that move with the lattice. The plate, wire included, is 80 nm thick, with mean density 5000 kg/m$^3$ and $c=$ 7000 m/s. The wire is 30 nm thick, 0.02 mm wide and 0.5 mm long. The given temperatures are $T_e=$ 0.1 K and $T_p=$ 0.05 K.

From $v_F=\hbar(3\pi^2n)^{1/3}/m$ the Fermi speed is 1.54 × 10⁶ m/s, and the areal mass is $\sigma=$ 4.00 × 10⁻⁴ kg/m$^2$.

Three conditions are checked first.
\begin{itemize}
\item At zero Poisson ratio the shear speed is $c/\sqrt2$, and the lowest shear resonance across the plate, at zero in-plane wavenumber, has an energy of 14.8 $k_BT_e$.
\item At $\hbar\omega=k_BT_e$ the phonon wavelength is 0.00336 mm, less than the width of the wire.
\item At the same frequency $ql=k_BT_el/(\hbar c)=$ 0.0374, which selects the case $ql\ll1$, $\kappa=1$.
\end{itemize}

Equation \eqref{eq:law} with $s=2$ and the membrane coefficient gives
\begin{equation}
P=\frac{2\hbar nmv_Fl}{15\pi\sigma c^4}\,\Gamma(5)\,\zeta(5)\left(\frac{k_B}{\hbar}\right)^5\left(T_e^5-T_p^5\right).
\end{equation}
The result is $P=$ 97.2 W/m$^3$, or 2.92 × 10⁻¹⁴ W for the whole wire. The limiting form of $\Phi$ can be tested by inserting \eqref{eq:2D} with the full $\Phi$ into \eqref{eq:P}:
\begin{equation}
P=\frac{\hbar nmv_F}{2\pi\sigma c^2l}\int_0^\infty\omega^2\left[\Phi\!\left(\frac{\omega l}{c}\right)-1\right](n_e-n_p)\,d\omega .
\end{equation}
This integral gives 96.2 W/m$^3$, which is lower than the power law by less than 2 percent. At these temperatures the model wire therefore follows the disordered membrane law, $P\propto l\,(T_e^5-T_p^5)$.